**Half-charge depth of a classical accumulation layer**

The program tests the mean-field result L = εkT/(2πN) in atomic units, where L is the depth holding half the carriers, N their sheet density, ε the permittivity and kT the thermal energy. It asserts that direct integration of the Poisson-Boltzmann equations in SI units reproduces L, the 90% depth 9L, the interface density N/L and the finite-film formula. It also asserts that finely spaced charge sheets recover the continuum, that the general-statistics routine returns L for Boltzmann carriers, and that the quantum levels and image energy agree with independent calculations. For N = 10¹² cm⁻², ε = 3 and 300 K the output gives L = 0.857 nm. A Monte Carlo run with point charges gives 0.655 nm, between the strong-coupling limit L ln 2 = 0.594 nm and L; at weak coupling the same routine comes within 2% of the mean-field value. Other lines size molecular layering, site filling, disorder, quantum motion, image forces, oxide field and tunnelling, using rough typical device parameters.

## Numerical verification

```python
# Result under test: mobile carriers of sheet density N, held against a gate
# insulator in a semiconductor of permittivity eps at temperature T, have half
# their charge within L = eps*kT/(2*pi*N) (atomic units) in mean-field theory.
# Profile: n(x) = N*L/(x+L)^2, x = depth from the interface.
# Lengths below are in nm, sheet densities in nm^-2, energies in eV.
# The program also sizes correlation, layering, disorder, quantum motion,
# dielectric images, oxide breakdown and tunnelling for the same example.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, ai_zeros

BOHR = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE = const.physical_constants["Hartree energy in eV"][0]
KB = const.k / const.e
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
KINETIC = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2

eps, T, N_cm2 = 3.0, 300.0, 1e12
N = N_cm2 * 1e-14
kT = KB * T
film, layer, site_density = 30.0, 1.5, 3.0       # rough typical values
disorder, transfer = 0.08, 0.005                 # rough typical values
eps_oxide, oxide, breakdown = 3.9, 100.0, 10.0   # rough typical values
barrier, tunnel_mass = 3.0, 0.5                  # rough typical values


def half_depth_formula(sheet, temperature):
    sheet_au = sheet * BOHR**2
    return eps * (KB * temperature / HARTREE) / (2 * np.pi * sheet_au) * BOHR


def film_half_depth_formula(length, thickness):
    theta = brentq(lambda t: t * np.sin(t) - thickness / length * np.cos(t),
                   1e-9, np.pi / 2)
    return thickness - thickness / theta * np.arctan(np.tan(theta) / 2)


def poisson_constant(temperature):
    """e^2/(eps0 eps kT) in nm, from SI constants."""
    return const.e**2 / (const.epsilon_0 * eps * const.k * temperature) * 1e9


def integrate_film(sheet, temperature, thickness):
    """Integrate Poisson-Boltzmann from the back; return half depth,
    90 percent depth and density at the interface."""
    c = poisson_constant(temperature)

    def slope(y, state):
        charge, density = state
        return [density, c * charge * density]

    def make_event(fraction):
        def event(y, state):
            return state[0] - fraction * sheet
        event.terminal = fraction == 1.0
        return event

    events = [make_event(f) for f in (0.1, 0.5, 1.0)]

    def run(log_back_density):
        sol = solve_ivp(slope, (0, 1e7), [0.0, np.exp(log_back_density)],
                        method="DOP853", rtol=1e-11, atol=1e-22, events=events)
        return [t[0] for t in sol.t_events], sol.y_events[2][0][1]

    root = brentq(lambda s: run(s)[0][2] - thickness,
                  np.log(1e-10), np.log(sheet / thickness))
    (y10, y50, y100), surface_density = run(root)
    return y100 - y50, y100 - y10, surface_density


# Mean-field result against direct integration in a very thick film
L = half_depth_formula(N, T)
half, ninety, surface_density = integrate_film(N, T, 3000.0)
assert abs(half / L - 1) < 1e-5
assert abs(ninety / (9 * L) - 1) < 1e-4
assert abs(surface_density * L / N - 1) < 1e-4
half_other = integrate_film(3 * N, 350.0, 3000.0)[0]
assert abs(half_other / half_depth_formula(3 * N, 350.0) - 1) < 1e-4
film_half = integrate_film(N, T, film)[0]
assert abs(film_half / film_half_depth_formula(L, film) - 1) < 1e-6
thin_half = integrate_film(N, T, 3.0)[0]
assert abs(thin_half / film_half_depth_formula(L, 3.0) - 1) < 1e-6

c = poisson_constant(T)


# Charge confined to discrete molecular layers, each smeared into a uniform
# sheet (mean field)
def layer_charges(spacing, count):
    def fill(log_last):
        charges = [np.exp(log_last)]
        total = charges[0]
        while len(charges) < count and total < 10 * N:
            charges.append(charges[-1] * np.exp(c * spacing * total))
            total += charges[-1]
        return charges, total
    root = brentq(lambda s: fill(s)[1] - N, np.log(1e-9), np.log(N / count))
    return np.array(fill(root)[0][::-1])


fine = layer_charges(0.02, 1500)
edges = 0.02 * np.arange(1, 1501)
fine_half = np.interp(0.5, np.cumsum(fine) / N, edges)
assert abs(fine_half / film_half - 1) < 2e-3
layers = layer_charges(layer, int(round(film / layer)))
first_layer, second_layer = layers[:2] / N
layer_step = kT * np.log(layers[0] / layers[1])
two_layers = np.array([[0.0, transfer], [transfer, layer_step]])
admixture = np.linalg.eigh(two_layers)[1][1, 0]**2


# General carrier statistics: field stress equals carrier pressure
def half_depth_statistics(eta, density):
    pressure = density[0] + cumulative_trapezoid(density, eta, initial=0)
    charge = np.sqrt(2 * pressure / c)
    depth = cumulative_trapezoid(1 / (c * charge), eta, initial=0)
    return np.interp(N, charge, depth) - np.interp(N / 2, charge, depth)


eta = np.linspace(-30, 10, 8001)
assert abs(half_depth_statistics(eta, site_density * np.exp(eta)) / L - 1) < 1e-4
half_sites = half_depth_statistics(eta, site_density * expit(eta))
width = disorder / kT
levels = np.linspace(-6 * width, 6 * width, 301)
weights = np.exp(-levels**2 / (2 * width**2))
weights /= weights.sum()
gauss_density = site_density * (expit(eta[:, None] - levels[None, :]) @ weights)
half_disorder = half_depth_statistics(eta, gauss_density)


# Explicit point charges: Monte Carlo in units of L, periodic sideways.
# Charge outside the central cell is smeared outside a disc of equal area.
def monte_carlo_half_depth(coupling, seed, sweeps=400, copies=100, count=36):
    rng = np.random.default_rng(seed)
    area = 2 * np.pi * coupling * count
    side, radius = np.sqrt(area), np.sqrt(area / np.pi)
    step = 0.3 * np.sqrt(area / count)
    x = rng.random((copies, count)) * side
    y = rng.random((copies, count)) * side
    z = rng.exponential(1.0, (copies, count))

    def energy(px, py, pz, i):
        dx = x - px[:, None]
        dy = y - py[:, None]
        dx -= side * np.rint(dx / side)
        dy -= side * np.rint(dy / side)
        dz2 = (z - pz[:, None])**2
        r2 = dx * dx + dy * dy + dz2
        r2[:, i] = 1.0
        pair = 1 / np.sqrt(r2) - 2 * np.pi / area * np.sqrt(radius**2 + dz2)
        pair[:, i] = 0.0
        return coupling * pair.sum(axis=1) + pz

    samples = []
    for sweep in range(sweeps):
        for i in range(count):
            ox, oy, oz = x[:, i].copy(), y[:, i].copy(), z[:, i].copy()
            shift = rng.uniform(-1, 1, (3, copies))
            nx, ny = ox + step * shift[0], oy + step * shift[1]
            nz = oz * np.exp(1.5 * shift[2])
            gain = energy(ox, oy, oz, i) - energy(nx, ny, nz, i)
            gain += np.log(nz / oz)      # measure of the logarithmic move
            ok = np.log(1.0 - rng.random(copies)) < gain
            x[ok, i], y[ok, i], z[ok, i] = nx[ok], ny[ok], nz[ok]
        if sweep >= sweeps // 4:
            samples.append(z.copy())
    samples = np.array(samples)
    copy_medians = np.median(samples, axis=(0, 2))
    return np.median(samples), copy_medians.std(ddof=1) / np.sqrt(copies)


bjerrum = COULOMB / (eps * kT)
coupling = bjerrum / L
weak_half, weak_error = monte_carlo_half_depth(0.1, 11)
# ten percent allows for finite coupling, cell size and sampling
assert abs(weak_half - 1) < 0.10
mc_half, mc_error = monte_carlo_half_depth(coupling, 12)
assert np.log(2) * 0.98 < mc_half < 1.0

# Coherent quantum motion along the normal, free-electron mass, in a uniform
# field of half the interface value (not self-consistent)
surface_field = const.e * N * 1e18 / (const.epsilon_0 * eps) * 1e-9   # V/nm
mean_field = surface_field / 2
h = 0.01
grid = h * np.arange(1, 2500)
energies, states = eigh_tridiagonal(2 * KINETIC / h**2 + mean_field * grid,
                                    -KINETIC / h**2 * np.ones(grid.size - 1),
                                    select="i", select_range=(0, 1))
airy = -ai_zeros(2)[0] * (KINETIC * mean_field**2)**(1 / 3)
assert np.allclose(energies, airy, rtol=1e-3)
quantum_half = np.interp(0.5, np.cumsum(states[:, 0]**2), grid)

# Image energy at depth L: closed form against matching of Fourier modes
image = COULOMB * (eps - eps_oxide) / (eps + eps_oxide) / (4 * eps * L)
reflected = np.linalg.solve([[1.0, -1.0], [eps, eps_oxide]], [-1.0, eps])[0]
mode_sum = quad(lambda k: np.exp(-2 * k * L), 0, np.inf)[0]
assert abs(image / (COULOMB / (2 * eps) * reflected * mode_sum) - 1) < 1e-6

# Gate oxide: field, voltage and tunnelling exponent by direct quadrature
oxide_field = surface_field * eps / eps_oxide
exit_depth = barrier / oxide_field
assert exit_depth < oxide
tunnel_exponent = 2 * quad(lambda s: np.sqrt(
    tunnel_mass * max(barrier - oxide_field * s, 0.0) / KINETIC),
    0, exit_depth)[0]

print(f"sheet density                         {N_cm2:.1e} cm^-2")
print(f"semiconductor permittivity            {eps:.1f}")
print(f"temperature                           {T:.0f} K")
print(f"thermal energy kT                     {kT:.5f} eV")
print(f"half-charge depth L, mean field       {L:.4f} nm")
print(f"the same in angstrom                  {10 * L:.3f} angstrom")
print(f"half depth by direct integration      {half:.4f} nm")
print(f"90 percent depth by integration       {ninety:.3f} nm")
print(f"density at the interface              {surface_density * 1e21:.3e} cm^-3")
print(f"field at the interface                {surface_field * 10:.4f} MV/cm")
print(f"L at 250 K                            {half_depth_formula(N, 250.):.4f} nm")
print(f"L at 350 K                            {half_depth_formula(N, 350.):.4f} nm")
print(f"film thickness (rough)                {film:.0f} nm")
print(f"half depth in this film               {film_half:.4f} nm")
print(f"half depth in a 3 nm film             {thin_half:.4f} nm")
print(f"length where pair energy equals kT    {bjerrum:.2f} nm")
print(f"mean lateral spacing N^(-1/2)         {N**-0.5:.2f} nm")
print(f"coupling (that length over L)         {coupling:.2f}")
print(f"strong-coupling half depth L ln 2     {L * np.log(2):.4f} nm")
print(f"Monte Carlo half depth                {mc_half * L:.3f} nm")
print(f"Monte Carlo statistical error         {mc_error * L:.3f} nm")
print(f"Monte Carlo half depth over L         {mc_half:.3f}")
print(f"same ratio at coupling 0.1            {weak_half:.3f}")
print(f"its statistical error                 {weak_error:.3f}")
print(f"molecular layer spacing (rough)       {layer:.1f} nm")
print(f"first-layer charge share, mean field  {first_layer:.3f}")
print(f"second-layer charge share, mean field {second_layer:.3f}")
print(f"energy step, first to second layer    {layer_step:.4f} eV")
print(f"interlayer transfer (rough)           {transfer:.3f} eV")
print(f"weight leaked to second layer         {admixture:.4f}")
print(f"site density (rough)                  {site_density * 1e21:.1e} cm^-3")
print(f"site occupation at the interface      {surface_density / site_density:.5f}")
print(f"half depth with site filling          {half_sites:.4f} nm")
print(f"disorder width (rough)                {disorder:.2f} eV")
print(f"half depth with Gaussian disorder     {half_disorder:.4f} nm")
print(f"quantum level gap, free mass          {energies[1] - energies[0]:.4f} eV")
print(f"quantum ground-state half depth       {quantum_half:.3f} nm")
print(f"oxide permittivity (rough)            {eps_oxide:.1f}")
print(f"image energy at depth L               {image:.4f} eV")
print(f"oxide thickness (rough)               {oxide:.0f} nm")
print(f"oxide field                           {oxide_field * 10:.4f} MV/cm")
print(f"oxide breakdown field (rough)         {breakdown:.0f} MV/cm")
print(f"oxide field over breakdown field      {oxide_field * 10 / breakdown:.4f}")
print(f"voltage across the oxide              {oxide_field * oxide:.3f} V")
print(f"tunnel barrier (rough)                {barrier:.1f} eV")
print(f"tunnelling mass (rough)               {tunnel_mass:.1f} electron masses")
print(f"tunnelling exponent                   {tunnel_exponent:.0f}")
print("every check passed")
```

Output:

```
sheet density                         1.0e+12 cm^-2
semiconductor permittivity            3.0
temperature                           300 K
thermal energy kT                     0.02585 eV
half-charge depth L, mean field       0.8572 nm
the same in angstrom                  8.572 angstrom
half depth by direct integration      0.8572 nm
90 percent depth by integration       7.715 nm
density at the interface              1.167e+19 cm^-3
field at the interface                0.6032 MV/cm
L at 250 K                            0.7143 nm
L at 350 K                            1.0001 nm
film thickness (rough)                30 nm
half depth in this film               0.8534 nm
half depth in a 3 nm film             0.6695 nm
length where pair energy equals kT    18.57 nm
mean lateral spacing N^(-1/2)         10.00 nm
coupling (that length over L)         21.66
strong-coupling half depth L ln 2     0.5942 nm
Monte Carlo half depth                0.655 nm
Monte Carlo statistical error         0.002 nm
Monte Carlo half depth over L         0.765
same ratio at coupling 0.1            0.981
its statistical error                 0.003
molecular layer spacing (rough)       1.5 nm
first-layer charge share, mean field  0.611
second-layer charge share, mean field 0.156
energy step, first to second layer    0.0352 eV
interlayer transfer (rough)           0.005 eV
weight leaked to second layer         0.0190
site density (rough)                  3.0e+21 cm^-3
site occupation at the interface      0.00389
half depth with site filling          0.8580 nm
disorder width (rough)                0.08 eV
half depth with Gaussian disorder     0.9815 nm
quantum level gap, free mass          0.0570 eV
quantum ground-state half depth       1.598 nm
oxide permittivity (rough)            3.9
image energy at depth L               -0.0183 eV
oxide thickness (rough)               100 nm
oxide field                           0.4640 MV/cm
oxide breakdown field (rough)         10 MV/cm
oxide field over breakdown field      0.0464
voltage across the oxide              4.640 V
tunnel barrier (rough)                3.0 eV
tunnelling mass (rough)               0.5 electron masses
tunnelling exponent                   541
every check passed
```
